# Appendix. Response of a condensed ideal Bose gas to changes of volume, temperature, mass and degeneracy

## A.1 Premises and equation of state

Consider $N$ noninteracting, nonrelativistic bosons of mass $m$ in a box of volume $V$, with no external potential inside. Each particle has $g$ internal states of equal energy, which share one chemical potential $\mu$. The gas is in equilibrium at temperature $T$, and the thermodynamic limit is taken at fixed volume per particle $v=V/N$. Energies are measured from the lowest single-particle level, and $k$ is Boltzmann's constant. Changes of volume and temperature are reversible. Heat $q$ and work $w$ are counted per particle and are positive when the gas receives them. These premises set the range of validity of what follows.

The thermal wavelength, the fugacity and the polylogarithm are

$$\lambda=\left(\frac{2\pi\hbar^2}{mkT}\right)^{1/2},\qquad z=e^{\mu/kT}\le 1,\qquad \mathrm{Li}_\nu(z)=\sum_{j=1}^{\infty}\frac{z^j}{j^\nu},$$

with $\mathrm{Li}_\nu(1)=\zeta(\nu)$ for $\nu>1$. In terms of the reduced energy $y=\varepsilon/kT$, the number of excited states in $dy$ is $(gV/\lambda^3)(2/\sqrt{\pi})\sqrt{y}\,dy$. Each holds on average $1/(z^{-1}e^{y}-1)$ particles and contributes $-kT\ln(1-ze^{-y})$ to $PV$. Expanding in powers of $ze^{-y}$ and integrating term by term gives the pressure, the density of excited particles and the energy per particle:

$$P=\frac{gkT}{\lambda^3}\,\mathrm{Li}_{5/2}(z),\qquad \frac{1-f}{v}=\frac{g}{\lambda^3}\,\mathrm{Li}_{3/2}(z),\qquad u=\frac32Pv. \tag{A1}$$

Here $f=N_0/N$ is the condensate fraction, and $N_0=gz/(1-z)$ is the population of the lowest level. That level contributes $(gkT/V)\ln(1+N_0/g)$ to the pressure. Since $N_0\le N$, this term vanishes in the thermodynamic limit.

## A.2 Isotherms

The function $\mathrm{Li}_{3/2}(z)$ increases with $z$ up to $\zeta(3/2)$. The excited states therefore hold at most $V/v_c$ particles, which defines a critical volume and a reduced volume:

$$v_c=\frac{\lambda^3}{g\,\zeta(3/2)},\qquad x=\frac{v}{v_c}. \tag{A2}$$

For $x<1$ the remaining particles occupy the lowest level. A nonzero $f$ requires $z\to1$ as $N\to\infty$, so that $\mu=0$ and

$$f=1-x,\qquad P=P_0(T)=g\,\zeta(5/2)\,\frac{kT}{\lambda^3}\qquad(x\le1). \tag{A3}$$

Because $P_0$ does not contain $v$, the isotherm is flat for $v<v_c$. At the end of the flat segment $P_0v_c=b\,kT$, where $b=\zeta(5/2)/\zeta(3/2)$ = 0.5135.

For $x>1$ there is no condensate, and (A1) becomes

$$\mathrm{Li}_{3/2}(z)=\frac{\zeta(3/2)}{x},\qquad \frac{P}{P_0}=\varphi(x)=\frac{\mathrm{Li}_{5/2}(z)}{\zeta(5/2)}. \tag{A4}$$

We set $\varphi=1$ for $x\le1$, so that $P=P_0\varphi$ on both branches.

The sloping branch can be bracketed without solving for $z$. From $z\,d\mathrm{Li}_\nu/dz=\mathrm{Li}_{\nu-1}$ it follows that

$$\frac{d\ln\varphi}{d\ln x}=-\frac{\mathrm{Li}_{3/2}(z)^2}{\mathrm{Li}_{1/2}(z)\,\mathrm{Li}_{5/2}(z)}.$$

The Cauchy–Schwarz inequality, applied to the three series, places this slope between $-1$ and $0$. Hence $\varphi$ falls and $x\varphi$ rises from their common value 1 at $x=1$. In addition $\mathrm{Li}_{5/2}<\mathrm{Li}_{3/2}$ term by term, so $P$ lies below the classical pressure $kT/v$. Together these statements give

$$\frac1x<\varphi(x)<\min\left(1,\frac{1}{bx}\right)\qquad(x>1). \tag{A5}$$

## A.3 Transition line and latent heat

The transition line joins the end points $(v_c,P_0)$ of the flat segments. The product $P_0v_c^{5/3}$ contains the temperature through $kT\lambda^2=2\pi\hbar^2/m$, which is a constant. The line is therefore

$$Pv^{5/3}=K,\qquad K=\frac{2\pi\hbar^2}{m\,g^{2/3}}\,\frac{\zeta(5/2)}{\zeta(3/2)^{5/3}}. \tag{A6}$$

The entropy per particle follows from the Euler relation $Ts=u+Pv-\mu$. On the flat segment $\mu=0$, so $s=\tfrac52P_0v/T$. With $s_c=\tfrac52bk$, volume and entropy take the form

$$v=(1-f)\,v_c,\qquad s=(1-f)\,s_c.$$

These are lever rules for two coexisting components: a saturated gas with volume $v_c$ and entropy $s_c$ per particle, and a condensate for which both are zero. Transferring one particle from the condensate to the saturated gas takes the latent heat

$$L=Ts_c=\frac52\,\frac{\zeta(5/2)}{\zeta(3/2)}\,kT, \tag{A7}$$

which equals 1.284 $kT$ and contains neither $m$ nor $g$. Differentiating $P_0\propto T^{5/2}$ and using $P_0v_c=bkT$ gives

$$\frac{dP_0}{dT}=\frac52\,\frac{P_0}{T}=\frac{L}{Tv_c}. \tag{A8}$$

This is the Clausius–Clapeyron relation with volume difference $v_c$. Since $s_c$ is a constant, the heat received along any reversible path in the condensed region is

$$\delta q=T\,ds=-L(T)\,df. \tag{A9}$$

## A.4 The question

The reference state, marked by the subscript 1, is an ideal gas of bosons with the mass of $^{23}$Na, $m_1$ = 22.98977 amu, at $T_1$ = 1.0 × 10⁻⁶ K. A single internal state is assumed, $g$ = 1, and all values below belong to this model. The volume is chosen so that $x_1=1/2$, which makes $f_1=1/2$.

| Quantity | Reference value |
|---|---|
| Thermal wavelength $\lambda$ | 364 nm |
| Critical density $1/v_c$ | 5.41 × 10¹³ cm$^{-3}$ |
| Density $1/v_1$ | 1.08 × 10¹⁴ cm$^{-3}$ |
| Pressure $P_1=P_0(T_1)$ | 3.84 × 10⁻¹⁰ Pa |
| Transition constant $K$ | 4.96 × 10⁻⁴³ J m$^2$ |
| Latent heat $L_1$ | 1.77 × 10⁻²⁹ J per particle |
| Slope $dP_0/dT$ | 9.59 × 10⁻⁴ Pa/K |

**In which direction, and by how much, do the pressure and the condensate fraction respond to each of the following changes?** Each starts from the reference state.

- (a) The volume is halved at fixed temperature.
- (b) The volume is quadrupled at fixed temperature.
- (c) The temperature is raised by 10% at fixed volume.
- (d) The temperature is doubled at fixed volume.
- (e) The volume is doubled with no exchange of heat.
- (f) The mass is replaced by that of $^{7}$Li, 7.016 amu, or of $^{87}$Rb, 86.909 amu, at fixed $T$, $v$ and $g$.
- (g) The degeneracy is raised to an assumed $g$ = 3 at fixed $T$, $v$ and $m$.

Dividing (A2) and $P=P_0\varphi$ by their reference values gives the two scaling rules needed:

$$\frac{x}{x_1}=g\left(\frac{m}{m_1}\right)^{3/2}\left(\frac{T}{T_1}\right)^{3/2}\frac{v}{v_1},\qquad \frac{P}{P_1}=g\left(\frac{m}{m_1}\right)^{3/2}\left(\frac{T}{T_1}\right)^{5/2}\varphi(x). \tag{A10}$$

The first decides whether a condensate survives, and the second then gives the pressure.

## A.5 Predictions and calculations

### (a) Isothermal compression

*Reasoning.* The temperature fixes the density of excited particles, so halving the volume halves their number. Their share drops from $1/2$ to $1/4$, and $f$ rises to $3/4$. The state stays on the flat segment and the pressure does not change. By (A9) the gas gives off $L_1/4$ per particle.

*Calculation.* The work received is $w=P_1v_1/2$ = 0.128 $kT_1$. The energy changes by $\Delta u=-\tfrac32P_1v_1/2$ = −0.193 $kT_1$. The first law gives $q=\Delta u-w$ = −0.321 $kT_1$, equal to $-L_1/4$. Two fifths of the heat released is supplied as work, and three fifths comes from the energy of the particles that condense.

### (b) Isothermal expansion past the transition

*Reasoning.* The first doubling of the volume empties the condensate at constant pressure and ends on the transition line. The second doubling, to $x=2$, lowers the pressure, but by less than the factor 2 of Boyle's law. By (A5), $P/P_1$ lies between $1/2$ and $1/(2b)$ = 0.974.

*Calculation.* Solving (A4) at $x=2$ gives $z$ = 0.816 and $P/P_1$ = 0.743. A fourfold expansion thus lowers the pressure by 25.7%.

### (c) Slight heating

*Reasoning.* Both $L$ and $v_c$ are positive, so (A8) predicts a rise in pressure. To first order $\Delta P/P=\tfrac52\Delta T/T$, or 25%. The capacity of the excited states grows as $T^{3/2}$, so $\Delta f\approx-\tfrac32x_1\Delta T/T$ = −0.075. Both powers of $T$ are convex, so the full changes exceed these estimates in magnitude.

*Calculation.* Equation (A10) gives $x$ = 0.577, still below 1. The pressure rises by 26.9%, and $\Delta f$ = −0.0768. No work is done, so $q=\tfrac32v_1\Delta P$ = 0.104 $kT_1$. As (A9) requires, this lies between the values of $L\,\lvert\Delta f\rvert$ formed with the initial and the final latent heat, 0.0987 $kT_1$ and 0.109 $kT_1$.

### (d) Heating past the transition

*Reasoning.* The condensate vanishes at $x=1$, that is, at $T_c=x_1^{-2/3}T_1$ = 1.59 $T_1$. Doubling the temperature passes this point and leads to $x=\sqrt2$. The pressure follows $P_0(T)$ up to $T_c$ and then falls below it. By (A5) and (A10), $P/P_1$ lies between 4 and $2^{5/2}$ = 5.66.

*Calculation.* Equation (A4) gives $z$ = 0.944 and $\varphi$ = 0.911, so $P/P_1$ = 5.15. The pressure ends 8.9% below the coexistence pressure at the final temperature.

### (e) Adiabatic expansion

*Reasoning.* With $\delta q=0$, (A9) gives $df=0$: the condensate fraction does not change. The gas does work at the expense of its energy $u=\tfrac32bx\,kT$, and since $x$ is constant it cools. The pressure $P=bx\,kT/v$ therefore drops to less than half its initial value. The same doubling carried out isothermally, as in (b), leaves the pressure unchanged and empties the condensate.

*Calculation.* Constant $x$ in (A10) means $T\propto v^{-2/3}$. The path is $Pv^{5/3}=Kx_1^{5/3}$, a scaled copy of the transition line (A6), which it does not cross. Doubling $v$ gives $T/T_1$ = 0.630 and $P/P_1$ = 0.315. The work received is $w=\Delta u$ = −0.143 $kT_1$.

### (f) Change of mass

*Reasoning.* The density of excited states scales as $m^{3/2}$. Lighter particles have fewer states within $kT$ of the lowest level, so more of them condense and the pressure falls. For $^{7}$Li the mass numbers give a pressure factor $(7/23)^{3/2}$, about $1/6$.

Heavier particles have more such states, and the condensate disappears at $m=2^{2/3}m_1$ = 36.5 amu. The mass of $^{87}$Rb exceeds this threshold. At fixed $T$ and $v$, (A10) reads $P/P_1=x\varphi(x)/x_1$, so (A5) places the pressure ratio between 2 and the classical value $2/b$ = 3.89.

*Calculation.* For $^{7}$Li, $x$ = 0.0843, $f$ = 0.916 and $P/P_1$ = 0.169. For $^{87}$Rb, $x$ = 3.68, $z$ = 0.551 and $P/P_1$ = 3.40, although the coexistence pressure $P_0$ has grown by a factor of 7.35.

The latent heat is the same for all three masses. In (A8) the mass therefore acts through $v_c$, and the slope $dP_0/dT$ is multiplied by 0.169 for lithium and by 7.35 for rubidium. The constant $K$ scales as $1/m$ and is multiplied by 3.28 and 0.265, respectively.

### (g) Three internal states

*Reasoning.* Degeneracy and mass enter (A10) through the product $gm^{3/2}$, so tripling $g$ acts like multiplying the mass by $3^{2/3}$ = 2.08. The excited states could now hold $3/2$ of the particles present, and the condensate disappears. The coexistence pressure triples, but the state lies beyond the flat segment. By (A5), $P/P_1$ lies between 2 and 3.

*Calculation.* At $x=3/2$, (A4) gives $z$ = 0.926 and $P/P_1$ = 2.65.

## A.6 Collected responses

The last column is the latent heat (A7) of the transition at the final temperature.

| Change | $x$ | $f$ | Predicted $P/P_1$ | Calculated $P/P_1$ | $L/L_1$ |
|---|---|---|---|---|---|
| (a) Volume halved | 0.250 | 0.750 | 1 | 1 | 1 |
| (b) Volume quadrupled | 2 | 0 | 1/2 to 0.974 | 0.743 | 1 |
| (c) Slight heating | 0.577 | 0.423 | above 1.25 | 1.27 | 1.10 |
| (d) Temperature doubled | 1.41 | 0 | 4 to 5.66 | 5.15 | 2 |
| (e) Adiabatic doubling | 0.500 | 0.500 | below 1/2 | 0.315 | 0.630 |
| (f) Mass of $^{7}$Li | 0.0843 | 0.916 | about 1/6 | 0.169 | 1 |
| (f) Mass of $^{87}$Rb | 3.68 | 0 | 2 to 3.89 | 3.40 | 1 |
| (g) Three internal states | 1.50 | 0 | 2 to 3 | 2.65 | 1 |

Where a condensate survives, the pressure equals $P_0\propto gm^{3/2}T^{5/2}$, independent of the volume, and the excited fraction $1-f$ scales as $gm^{3/2}T^{3/2}v$. Where the change carries the gas across the transition line, the pressure falls short of $P_0$ by the factor $\varphi(x)$.